**Centre-of-mass quantized excitons: bright levels, mass and dead layer**

For a film of thickness L with a dead layer d at each face, the exciton moves over W = L − 2d with translational mass M. At long wavelength, level N carries the fraction 8/(π²N²) of the ground-exciton strength for odd N and zero for even N. The program asserts this against a finite-difference Hamiltonian, and asserts the finite-wavelength formula against quadrature and the sum rule. It also diagonalizes a one-dimensional electron-hole pair between hard walls, asserting that a dead layer forms, that even levels are dark, and that the fit recovers the known mass within 10% (N = 1, 3) or 20% (N = 1, 3, 5). Synthetic peaks from four films, generated with M = 2.3 m₀ and d = 0.7 nm, give M = 2.33 ± 0.03 m₀ and d = 0.73 ± 0.03 nm; the program asserts agreement within three standard deviations. Numbering the peaks 1, 2, 3 instead of 1, 3, 5 gives M = 0.61 m₀ and almost no dead layer, with a residual about ten times larger. The output also shows that the pair model's fitted dead layer is biased low, and it sizes radiative shifts and widths, thickness steps and thermal energy.

## Program and output

```python
# Result under test: an exciton whose centre of mass is confined to W = L - 2d has
#   E_N = E_T + pi^2 hbar^2 N^2 / (2 M W^2),
#   F_N = 8/(pi^2 N^2) for odd N and 0 for even N at long wavelength,
# and peak energies from films of several thicknesses L determine M and d.
# L: film thickness, d: dead layer at each face, M: translational mass,
# F_N: fraction of the total strength, k: light wavenumber inside the film.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import least_squares
from scipy.sparse.linalg import LinearOperator, eigsh

pi = np.pi
meV = 1e-3 * const.e
# pi^2 hbar^2 / (2 m0) in meV nm^2
C = pi**2 * const.hbar**2 / (2 * const.m_e) / meV * 1e18
odd = np.array([1, 3, 5])


def strength(N, x):
    """Fraction of strength in line N at x = k W."""
    return (4 * pi**2 * N**2 * (1 - (-1.0)**N * np.cos(x))
            / (N**2 * pi**2 - x**2)**2)


# ---- centre-of-mass levels and strengths from a finite-difference Hamiltonian
n = 2000
vals, vecs = eigh_tridiagonal(np.full(n, 2.0), np.full(n - 1, -1.0),
                              select='i', select_range=(0, 5))
levels_fd = vals * (n + 1)**2 / pi**2
F_fd = vecs.sum(axis=0)**2 / (n + 1)
for N in range(1, 7):
    law = 8 / (pi * N)**2 if N % 2 else 0.0
    assert abs(levels_fd[N - 1] / N**2 - 1) < 1e-4
    assert abs(F_fd[N - 1] - law) < 1e-5

# ---- finite wavelength: quadrature, small-x law of even lines, completeness
for N in range(1, 7):
    for x in (0.3, 0.6, 2.0):
        re = quad(lambda u: np.sin(N * pi * u) * np.cos(x * u), 0, 1)[0]
        im = quad(lambda u: np.sin(N * pi * u) * np.sin(x * u), 0, 1)[0]
        assert abs(2 * (re**2 + im**2) - strength(N, x)) < 1e-9
x_small = 0.01
im2 = quad(lambda u: np.sin(2 * pi * u) * np.sin(x_small * u), 0, 1)[0]
re2 = quad(lambda u: np.sin(2 * pi * u) * np.cos(x_small * u), 0, 1)[0]
assert abs(2 * (im2**2 + re2**2) / (2 * x_small**2 / (4 * pi**2)) - 1) < 1e-3
total_F = strength(np.arange(1, 20001), 0.6).sum()
assert abs(total_F - 1) < 1e-4      # the omitted tail is about 2e-5


# ---- fitting procedures
def two_step(peaks, L, labels, unit):
    """Slope of E against N^2 per film, then sqrt(unit/slope) against L."""
    s = np.array([np.polyfit(labels**2, row, 1)[0] for row in peaks])
    root_M, intercept = np.polyfit(L, np.sqrt(unit / s), 1, w=s**1.5)
    return root_M**2, -intercept / (2 * root_M), s


def joint_fit(peaks, L, labels):
    """Least squares for (offset of E_T, M, d) over all films together."""
    def residual(p):
        model = p[0] + C * labels**2 / (p[1] * (L[:, None] - 2 * p[2])**2)
        return (model - peaks).ravel()
    return least_squares(residual, [0.0, 2.0, 0.3], xtol=1e-12, ftol=1e-12)


# ---- electron-hole pair in a one-dimensional film, coordinates not separated
# units: hbar = reduced mass = 1; attraction -1/sqrt(r^2 + 1)
m_e, m_h = 0.5, 1.8
mu = m_e * m_h / (m_e + m_h)
m_e, m_h = m_e / mu, m_h / mu
M_pair = m_e + m_h


def kinetic(points, length, mass):
    i = np.arange(1, points + 1)
    U = np.sqrt(2 / (points + 1)) * np.sin(pi * np.outer(i, i) / (points + 1))
    return (U * ((i * pi / length)**2 / (2 * mass))) @ U.T


def pair_states(length, points):
    z = np.arange(1, points + 1) * length / (points + 1)
    Te, Th = kinetic(points, length, m_e), kinetic(points, length, m_h)
    V = -1 / np.sqrt((z[:, None] - z[None, :])**2 + 1)

    def apply(v):
        X = v.reshape(points, points)
        return (Te @ X + X @ Th + V * X).ravel()
    H = LinearOperator((points**2, points**2), matvec=apply, dtype=float)
    start = np.random.default_rng(5).normal(size=points**2)
    e, c = eigsh(H, k=6, which='SA', ncv=60, tol=1e-10, v0=start)
    order = np.argsort(e)
    c = c[:, order].reshape(points, points, 6)
    return e[order], np.einsum('iin->n', c)**2


r_points, r_length = 199, 40.0
r = np.arange(1, r_points + 1) * r_length / (r_points + 1) - r_length / 2
e_rel, v_rel = np.linalg.eigh(kinetic(r_points, r_length, 1.0)
                              + np.diag(-1 / np.sqrt(r**2 + 1)))
E_free = e_rel[0]
phi0_sq = v_rel[r_points // 2, 0]**2 / (r_length / (r_points + 1))


def dead_layer(E, N, length):
    return (length - N * pi / np.sqrt(2 * M_pair * (E - E_free))) / 2


pair_L = np.array([16.0, 20.0, 24.0])
pair_E, pair_S = [], []
for length in pair_L:
    e, S = pair_states(length, int(round(length / 0.4)) - 1)
    pair_E.append(e)
    pair_S.append(S)
pair_E, pair_S = np.array(pair_E), np.array(pair_S)
d_pair = np.array([[dead_layer(pair_E[i, N - 1], N, pair_L[i]) for N in odd]
                   for i in range(3)])
e_fine, _ = pair_states(16.0, 49)
assert abs(dead_layer(e_fine[0], 1, 16.0) - d_pair[0, 0]) < 0.02
assert np.all(d_pair > 0)
assert abs(d_pair[0, 0] / d_pair[2, 0] - 1) < 0.05
assert np.all(pair_S[:, 1] < 1e-8 * pair_S[:, 0])
F1_pair = pair_S[2, 0] / (phi0_sq * (pair_L[2] - 2 * d_pair[2, 0]))
assert abs(F1_pair / (8 / pi**2) - 1) < 0.05
ratio31 = 9 * pair_S[:, 2] / pair_S[:, 0]
assert abs(ratio31[2] - 1) < 0.3
assert abs(ratio31[2] - 1) < abs(ratio31[0] - 1)
M_13, d_13, _ = two_step(pair_E[:, [0, 2]], pair_L, odd[:2], pi**2 / 2)
M_135, d_135, _ = two_step(pair_E[:, [0, 2, 4]], pair_L, odd, pi**2 / 2)
assert abs(M_13 / M_pair - 1) < 0.10    # d varies slightly with energy
assert abs(M_135 / M_pair - 1) < 0.20   # more so when N = 5 is included

# ---- synthetic experiment, rough CuCl-like parameters (meV, nm, m0)
E_T, M_true, d_true = 3200.0, 2.3, 0.7
eps_b, split_LT = 5.6, 5.7
radius, binding, next_series, layer = 0.7, 190.0, 65.0, 0.31
L = np.array([11.0, 13.0, 15.0, 17.0])
W = L - 2 * d_true
noise = 0.1
clean = C * odd**2 / (M_true * W[:, None]**2)
rng = np.random.default_rng(12)
peaks = np.round(clean + noise * rng.normal(size=clean.shape), 2)

M_two, d_two, slopes = two_step(peaks, L, odd, C)
fit = joint_fit(peaks, L, odd)
E_fit, M_fit, d_fit = fit.x
cov = noise**2 * np.linalg.inv(fit.jac.T @ fit.jac)
err = np.sqrt(np.diag(cov))
corr = cov[1, 2] / (err[1] * err[2])
rms = np.sqrt(np.mean(fit.fun**2))
assert abs(M_fit - M_true) < 3 * err[1]
assert abs(d_fit - d_true) < 3 * err[2]
trials = np.array([joint_fit(clean + noise * rng.normal(size=clean.shape),
                             L, odd).x for _ in range(300)])
spread = trials.std(axis=0)
assert np.all(abs(spread / err - 1) < 0.25)

# one film alone: the fit cannot separate M from d
one = joint_fit(clean[:1], L[:1], odd)
sing = np.linalg.svd(one.jac, compute_uv=False)
assert sing[-1] / sing[0] < 1e-5
M_no_dead = C / (slopes * L**2)
assert M_no_dead[-1] > M_no_dead[0]
wrong = joint_fit(peaks, L, np.array([1, 2, 3]))
rms_wrong = np.sqrt(np.mean(wrong.fun**2))
assert rms_wrong > 4 * rms
gap_ratio = (peaks[:, 2] - peaks[:, 1]) / (peaks[:, 1] - peaks[:, 0])

# ---- neglected effects
k = np.sqrt(eps_b) * E_T * meV / (const.hbar * const.c) * 1e-9


def light_coupling(width, wavenumber, count=10, points=600):
    step = width / points
    z = (np.arange(points) + 0.5) * step
    psi = np.sqrt(2 / width) * np.sin(
        np.outer(np.arange(1, count + 1), z) * pi / width)
    kernel = np.exp(1j * wavenumber * abs(z[:, None] - z[None, :]))
    return -0.5j * wavenumber * split_LT * (psi @ kernel @ psi.T) * step**2


coupled, gamma = [], []
for width in W:
    S = light_coupling(width, k)
    formula = split_LT * k * width * strength(1, k * width)
    assert abs(-2 * S[0, 0].imag / formula - 1) < 1e-3
    weak = light_coupling(width, k / 10)
    for N in odd:
        shift = split_LT * (k * width / 10)**2 / (pi * N)**2
        assert abs(weak[N - 1, N - 1].real / shift - 1) < 1e-2
    bare = C * np.arange(1, 11)**2 / (M_true * width**2)
    ev = np.linalg.eigvals(np.diag(bare) + S)
    ev = ev[np.argsort(ev.real)]
    coupled.append(ev.real[[0, 2, 4]])
    gamma.append(-2 * ev.imag[0])
coupled = np.array(coupled)
shifted = joint_fit(coupled, L, odd).x
step_shift = C * 25 / M_true * (1 / (W[0] - layer)**2 - 1 / W[0]**2)


def row(a, digits=3):
    return "  ".join(f"{v:.{digits}f}" for v in a)


print("STRENGTHS")
print("F_N, N=1..6, finite differences:", row(F_fd, 5))
print("8/(pi^2 N^2), N=1,3,5:", row(8 / (pi * odd)**2, 5))
print(f"sum of F_N at kW=0.6, 20000 lines: {total_F:.5f}")
print("ELECTRON-HOLE PAIR MODEL (hbar = reduced mass = 1)")
print(f"masses e, h, total: {m_e:.3f}  {m_h:.3f}  {M_pair:.3f}")
print(f"free pair energy: {E_free:.5f}; gap to next: {e_rel[1]-E_free:.4f}")
for i in range(3):
    print(f"L={pair_L[i]:.0f}: d from N=1,3,5:", row(d_pair[i]),
          f"; 9 F3/F1: {ratio31[i]:.3f}")
print(f"F1 at L=24: {F1_pair:.4f}")
print(f"largest F2/F1: {np.max(pair_S[:, 1] / pair_S[:, 0]):.1e}")
print(f"fit N=1,3: M={M_13:.3f}, d={d_13:.3f}")
print(f"fit N=1,3,5: M={M_135:.3f}, d={d_135:.3f}")
print("SYNTHETIC FILMS")
print(f"inputs: E_T={E_T/1000:.3f} eV, M={M_true} m0, d={d_true} nm")
print(f"peak error: {noise} meV; pi^2 hbar^2/(2 m0)={C:.3f} meV nm^2")
for i in range(4):
    print(f"L={L[i]:.0f} nm: E-3200 meV, N=1,3,5:", row(peaks[i], 2), "meV")
print("(E5-E3)/(E3-E1) per film:", row(gap_ratio))
print("slopes s per film:", row(slopes, 4), "meV")
print("sqrt(C/s) per film:", row(np.sqrt(C / slopes)), "nm sqrt(m0)")
print(f"two-step fit: M={M_two:.3f} m0, d={d_two:.3f} nm")
print(f"joint fit M: {M_fit:.3f} +- {err[1]:.3f} m0")
print(f"joint fit M: {M_fit*const.m_e:.3e} kg")
print(f"joint fit d: {d_fit:.3f} +- {err[2]:.3f} nm")
print(f"joint fit E_T-3200 meV: {E_fit:.3f} +- {err[0]:.3f} meV")
print(f"correlation of M and d: {corr:.3f}; rms residual: {rms:.3f} meV")
print(f"spread of 300 trials: M {spread[1]:.3f} m0, d {spread[2]:.3f} nm")
print("M per film if d=0 is assumed:", row(M_no_dead), "m0")
print(f"labels 1,2,3: M={wrong.x[1]:.3f} m0, d={wrong.x[2]:.3f} nm,",
      f"rms={rms_wrong:.3f} meV")
print(f"one film: smallest/largest singular value {sing[-1]/sing[0]:.1e}")
print("NEGLECTED EFFECTS")
print(f"eps_b={eps_b}, LT splitting={split_LT} meV, k={k:.5f} 1/nm")
print("kW per film:", row(k * W))
print("F2 at finite k per film:", row(strength(2, k * W), 5))
print("radiative full width N=1 per film:", row(gamma), "meV")
print("radiative shift N=1 per film:", row(coupled[:, 0] - clean[:, 0]), "meV")
print(f"fit to shifted lines: M={shifted[1]:.3f} m0, d={shifted[2]:.3f} nm")
print(f"one layer ({layer} nm) thinner, L=11 nm, N=5: +{step_shift:.2f} meV")
print(f"kT at 10 K, 300 K: {const.k*10/meV:.2f}, {const.k*300/meV:.2f} meV")
print(f"E3-E1 at L=17 nm: {clean[3, 1]-clean[3, 0]:.2f} meV")
print(f"highest line: {clean[0, 2]:.1f} meV above E_T;",
      f"next series {next_series:.0f} meV")
print(f"highest line/binding ({binding:.0f} meV): {clean[0, 2]/binding:.3f}")
print(f"smallest W/exciton radius ({radius} nm): {W[0]/radius:.1f}")
print(f"largest K*radius, N=5, L=11 nm: {5*pi/W[0]*radius:.2f}")
print("PASS")
```

Output:

```
STRENGTHS
F_N, N=1..6, finite differences: 0.81057  0.00000  0.09006  0.00000  0.03242  0.00000
8/(pi^2 N^2), N=1,3,5: 0.81057  0.09006  0.03242
sum of F_N at kW=0.6, 20000 lines: 0.99998
ELECTRON-HOLE PAIR MODEL (hbar = reduced mass = 1)
masses e, h, total: 1.278  4.600  5.878
free pair energy: -0.66978; gap to next: 0.3949
L=16: d from N=1,3,5: 1.211  1.105  0.951 ; 9 F3/F1: 1.308
L=20: d from N=1,3,5: 1.217  1.150  1.039 ; 9 F3/F1: 1.193
L=24: d from N=1,3,5: 1.220  1.174  1.093 ; 9 F3/F1: 1.131
F1 at L=24: 0.8236
largest F2/F1: 1.4e-25
fit N=1,3: M=5.627, d=0.940
fit N=1,3,5: M=5.394, d=0.619
SYNTHETIC FILMS
inputs: E_T=3.200 eV, M=2.3 m0, d=0.7 nm
peak error: 0.1 meV; pi^2 hbar^2/(2 m0)=376.030 meV nm^2
L=11 nm: E-3200 meV, N=1,3,5: 1.77  16.07  44.42 meV
L=13 nm: E-3200 meV, N=1,3,5: 1.29  11.10  30.25 meV
L=15 nm: E-3200 meV, N=1,3,5: 0.82  7.82  22.09 meV
L=17 nm: E-3200 meV, N=1,3,5: 0.77  6.04  16.84 meV
(E5-E3)/(E3-E1) per film: 1.983  1.952  2.039  2.049
slopes s per film: 1.7763  1.2053  0.8871  0.6704 meV
sqrt(C/s) per film: 14.550  17.663  20.589  23.684 nm sqrt(m0)
two-step fit: M=2.320 m0, d=0.721 nm
joint fit M: 2.329 +- 0.028 m0
joint fit M: 2.122e-30 kg
joint fit d: 0.731 +- 0.030 nm
joint fit E_T-3200 meV: 0.038 +- 0.044 meV
correlation of M and d: 0.982; rms residual: 0.083 meV
spread of 300 trials: M 0.028 m0, d 0.030 nm
M per film if d=0 is assumed: 1.749  1.846  1.884  1.941 m0
labels 1,2,3: M=0.606 m0, d=-0.002 nm, rms=0.814 meV
one film: smallest/largest singular value 2.2e-09
NEGLECTED EFFECTS
eps_b=5.6, LT splitting=5.7 meV, k=0.03838 1/nm
kW per film: 0.368  0.445  0.522  0.599
F2 at finite k per film: 0.00685  0.00997  0.01368  0.01795
radiative full width N=1 per film: 1.687  2.028  2.360  2.684 meV
radiative shift N=1 per film: 0.084  0.127  0.181  0.247 meV
fit to shifted lines: M=2.333 m0, d=0.727 nm
one layer (0.31 nm) thinner, L=11 nm, N=5: +3.01 meV
kT at 10 K, 300 K: 0.86, 25.85 meV
E3-E1 at L=17 nm: 5.37 meV
highest line: 44.3 meV above E_T; next series 65 meV
highest line/binding (190 meV): 0.233
smallest W/exciton radius (0.7 nm): 13.7
largest K*radius, N=5, L=11 nm: 1.15
PASS
```
